**Problem.** A CCD gate on uniformly doped p-type silicon ($N=$ 10¹⁵ cm⁻³, fully ionised acceptors) lies on 80 nm of SiO₂. It is pulsed to 10 V above flat band, and no inversion charge collects at any voltage used. Replace the acceptors by three charge sheets, find the capacitance with one and with two sheets uncovered, and compare with the law for continuous doping.

**Conventions.** $V=V_G-V_{FB}\ge 0$; $Q$ is the gate charge per area relative to flat band; capacitances are per area. Charge in the oxide is fixed, and the silicon beyond the uncovered acceptors is neutral and field-free.

**Data.** The relative permittivity of silicon is 11.7 (300 K, compiled value, Ioffe Institute), which gives $\varepsilon_s$. That of the oxide is assumed to be 3.9. Hence $C_{ox}=$ 4.32 × 10⁻⁴ F/m².

**1. Voltages of the sheet model.** Cut the silicon into slabs of thickness $a$ and put the acceptor charge of slab $j$, $-\sigma=-qNa$, on its mid-plane $x_j=(j-\tfrac12)a$. Holes neutralise every sheet that is not uncovered. With $n$ sheets uncovered, neutrality gives $Q_n=n\sigma$. The field lines ending on sheet $j$ add $\sigma x_j/\varepsilon_s$ to the silicon voltage, so

$$V_n=\frac{n\sigma}{C_{ox}}+\frac{\sigma a}{\varepsilon_s}\sum_{j=1}^{n}\left(j-\tfrac12\right)=\frac{n\sigma}{C_{ox}}+\frac{n^2\sigma a}{2\varepsilon_s}.$$

**2. Capacitances.** Define $C_n$ by the swing from one sheet fewer to one sheet more:

$$\frac1{C_n}=\frac{V_{n+1}-V_{n-1}}{2\sigma}=\frac1{C_{ox}}+\frac{na}{\varepsilon_s},\qquad n=1,2.$$

**3. The line through the two points.** From steps 1 and 2,

$$\frac1{C_2^2}-\frac1{C_1^2}=\frac{a}{\varepsilon_s}\left(\frac2{C_{ox}}+\frac{3a}{\varepsilon_s}\right),\qquad V_2-V_1=\frac{\sigma}{2}\left(\frac2{C_{ox}}+\frac{3a}{\varepsilon_s}\right).$$

Their ratio is the slope $2a/(\varepsilon_s\sigma)=2/(q\varepsilon_sN)$. Extrapolation from $n=1$ to $V=0$ gives the intercept $1/C_{ox}^2$. Neither depends on $a$.

**4. Continuous doping.** For a layer depleted to depth $W=Q/(qN)$,

$$V=\frac{Q}{C_{ox}}+\frac{Q^2}{2q\varepsilon_sN},\qquad \frac1C=\frac{dV}{dQ}=\frac1{C_{ox}}+\frac{Q}{q\varepsilon_sN}.$$

Squaring $1/C$ and inserting $V$ yields

$$\boxed{\frac1{C^2}=\frac1{C_{ox}^2}+\frac{2(V_G-V_{FB})}{q\varepsilon_sN},\qquad \frac{C}{C_{ox}}=\frac1{\sqrt{1+\dfrac{2C_{ox}^2(V_G-V_{FB})}{q\varepsilon_sN}}}}$$

The sheet model agrees exactly at $n=1,2$: its points $(Q_n,V_n)$ lie on this parabola, and the symmetric difference quotient of a quadratic equals its derivative.

**5. Numbers.** Choose $a$ so that two uncovered sheets correspond to the pulse, $V_2=V$. The positive root is

$$a=\frac{\varepsilon_s}{2C_{ox}}\left(\sqrt{1+\frac{2C_{ox}^2V}{q\varepsilon_sN}}-1\right)=\text{1680 nm}.$$

The third sheet is uncovered at $V_3=$ 21.6 V.

| $n$ | $V_n$ (V) | $C_n/C_{ox}$, sheets | $C/C_{ox}$, continuous law |
|---|---|---|---|
| 1 | 2.81 | 0.125 | 0.125 |
| 2 | 10.0 | 0.0666 | 0.0666 |

The two sheet capacitances give a slope of 1.20 × 10⁸ m⁴ F⁻² V⁻¹; $2/(q\varepsilon_sN)$ gives 1.20 × 10⁸ m⁴ F⁻² V⁻¹. At the pulse voltage the model gate has $C=$ 2.87 × 10⁻⁵ F/m² and a depletion depth $W=2a=$ 3360 nm.